**Mean azimuthal force of a rotating magnetic field in a conducting melt**

The program tests the result \(\langle f_\theta\rangle=\sigma\omega B^2r/2\), where \(\sigma\) is the melt conductivity, \(\omega\) the angular frequency of the field, \(B\) its constant magnitude and \(r\) the distance from the axis. Symbolic algebra asserts Faraday's law, the time averages, the reduction of the force by melt rotation, and the vanishing curl of the alternating part. An integral equation for the field of the induced currents is compared with the Bessel-function shielding factor and with its expansion in \(S=\mu_0\sigma\omega R^2\), where \(R\) is the melt radius. Finite-difference solutions are compared with the formulas for insulating ends and for laminar swirl. For a germanium melt with rough property values, 10 mm in radius and 80 mm long, in a field of 1 mT at 50 Hz, the output gives a mean rim force of 2.36 N/m³. Shielding lowers the mean azimuthal force by about 0.01 % and melt rotation, in a laminar long-column estimate, by about 1.3 % on the axis, while the insulating ends remove about 13 % of the total torque. The swirl speed of 16 mm/s is a laminar long-column estimate that leaves out end-wall friction and instability.

## Numerical verification

```python
"""
Result under test: a transverse magnetic field of constant magnitude B, turning
at angular frequency omega about a long insulated cylinder of conducting melt,
gives the mean azimuthal force density  sigma*omega*B^2*r/2  when shielding is
weak, the melt turns slowly and the ends are far away.
sigma: conductivity, r: distance from axis, R: melt radius, h: half length,
S = mu0*sigma*omega*R^2: shielding parameter, rho: density, nu: kinematic
viscosity.  The program also tests the corrections for shielding, melt
rotation and insulating ends.  Dimensionless tests use R = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.sparse.linalg import spsolve
from scipy.special import jv, jnp_zeros


# ---------- symbolic test in Cartesian components ----------
def symbolic_tests():
    x, y, spin = sp.symbols("x y spin", real=True)
    t, sig, om, b = sp.symbols("t sigma omega B", positive=True)
    bx, by = b * sp.cos(om * t), b * sp.sin(om * t)
    ez = om * b * (x * sp.cos(om * t) + y * sp.sin(om * t))
    # Faraday's law: curl E = -dB/dt
    assert sp.simplify(sp.diff(ez, y) + sp.diff(bx, t)) == 0
    assert sp.simplify(-sp.diff(ez, x) + sp.diff(by, t)) == 0

    # melt turning locally with angular velocity "spin"
    ux, uy = -spin * y, spin * x
    jz = sig * (ez + ux * by - uy * bx)
    fx, fy = -jz * by, jz * bx

    def mean(expr):
        period = 2 * sp.pi / om
        return sp.integrate(sp.expand(expr), (t, 0, period)) / period

    mean_torque = mean(x * fy - y * fx)
    expected = sig * b**2 * (om - spin) * (x**2 + y**2) / 2
    assert sp.simplify(mean_torque - expected) == 0
    assert sp.simplify(mean(x * fx + y * fy)) == 0

    # melt at rest: alternating part has no curl, mean part has
    fx0, fy0 = fx.subs(spin, 0), fy.subs(spin, 0)
    mx, my = mean(fx0), mean(fy0)
    curl_alt = sp.diff(fy0 - my, x) - sp.diff(fx0 - mx, y)
    assert sp.simplify(curl_alt) == 0
    curl_mean = sp.diff(my, x) - sp.diff(mx, y)
    assert sp.simplify(curl_mean - sig * om * b**2) == 0


symbolic_tests()


# ---------- shielding ----------
def shielding_factor(r, S):
    """Mean azimuthal force over its unshielded value (Bessel solution)."""
    k = np.sqrt(1j * S)
    return np.abs(2 * jv(1, k * r) / (k * r * jv(0, k)))**2


def potential_from_currents(S, n=400):
    """Applied potential plus that of the induced currents (Biot-Savart)."""
    r = (np.arange(n) + 0.5) / n
    small = np.minimum.outer(r, r)
    large = np.maximum.outer(r, r)
    kernel = 0.5j * S * small / large * r[None, :] / n
    return r, np.linalg.solve(np.eye(n) - kernel, r.astype(complex))


r_strong, a_strong = potential_from_currents(4.0)
times = 2 * np.pi * np.arange(64) / 64
step = 1e-5
for i in (40, 200, 399):
    def vector_potential(theta, t):
        return np.imag(a_strong[i] * np.exp(1j * (theta - t)))
    current = -(vector_potential(0.3, times + step)
                - vector_potential(0.3, times - step)) / (2 * step)
    b_radial = (vector_potential(0.3 + step, times)
                - vector_potential(0.3 - step, times)) / (2 * step * r_strong[i])
    ratio = np.mean(current * b_radial) / (r_strong[i] / 2)
    # midpoint quadrature error is of order 1/n^2
    assert abs(ratio / shielding_factor(r_strong[i], 4.0) - 1) < 1e-3

S_weak = 0.4
r_weak, a_weak = potential_from_currents(S_weak)
deficit = 1 - np.abs(a_weak / r_weak)**2
series_deficit = S_weak**2 * (1 / 32 - r_weak**4 / 192)
# the next term is smaller by a factor of order S^2/32
assert np.max(np.abs(deficit / series_deficit - 1)) < 0.02
torque_deficit = 1 - 4 * np.mean(np.abs(a_weak)**2 * r_weak)
assert abs(torque_deficit / (11 * S_weak**2 / 384) - 1) < 0.02


# ---------- insulating ends ----------
roots = jnp_zeros(1, 60)


def end_factor(r, z, h):
    """Local force divided by that of an endless column (lengths in R)."""
    z = abs(z)
    decay = (np.exp(roots * (z - h)) * (1 + np.exp(-2 * roots * z))
             / (1 + np.exp(-2 * roots * h)))
    terms = 2 * jv(1, roots * r) / (r * (roots**2 - 1) * jv(1, roots))
    return 1 - np.sum(terms * decay)


def end_torque_loss(h):
    weights = 8 / (roots**2 * (roots**2 - 1))
    return np.sum(weights * np.tanh(roots * h) / (roots * h))


def radial_operator(n, wall_sign):
    """f'' + f'/r - f/r^2; wall_sign +1: zero slope, -1: zero value at r=1."""
    face = np.arange(n + 1) / n
    r = (np.arange(n) + 0.5) / n
    diag = -(face[1:] + face[:-1]) / r
    diag[-1] += wall_sign * face[-1] / r[-1]
    lower, upper = face[1:n] / r[1:], face[1:n] / r[:-1]
    matrix = sparse.diags([lower, diag, upper], [-1, 0, 1]) * n**2
    return r, (matrix - sparse.diags(1 / r**2)).tocsc()


n = 80
r_grid, radial = radial_operator(n, +1)
axial_diag = -2.0 * np.ones(n)
axial_diag[0], axial_diag[-1] = -3.0, -1.0
axial = sparse.diags([np.ones(n - 1), axial_diag, np.ones(n - 1)],
                     [-1, 0, 1]) * n**2
identity = sparse.identity(n)
laplacian = sparse.kron(radial, identity) + sparse.kron(identity, axial)
source = np.zeros((n, n))
source[:, -1] = -r_grid * n
phi = spsolve(laplacian.tocsc(), source.ravel()).reshape(n, n)
for i, j in ((10, 40), (40, 40), (70, 40), (40, 60)):
    slope = (phi[i, j] - phi[i, j - 1]) * n
    grid_factor = 1 - slope / r_grid[i]
    # second-order grid error with spacing R/80
    assert abs(grid_factor - end_factor(r_grid[i], j / n, 1.0)) < 2e-3
phi_end = phi[:, -1] + r_grid / (2 * n)
grid_loss = 4 * np.mean(r_grid**2 * phi_end)
assert abs(grid_loss - end_torque_loss(1.0)) < 3e-3

# ---------- worked example: germanium melt, rough properties ----------
R = 10e-3
length = 80e-3
B = 1e-3
frequency = 50.0
sigma = 1.5e6
rho = 5500.0
nu = 1.3e-7
beta = 1e-4
omega = 2 * np.pi * frequency
mu0 = constants.mu_0
S = mu0 * sigma * omega * R**2
skin_depth = np.sqrt(2 / (mu0 * sigma * omega))
half = length / (2 * R)
force_rim = sigma * omega * B**2 * R / 2
torque = np.pi * sigma * omega * B**2 * R**4 / 4


def torque_density(x, y, t):
    """x*f_y - y*f_x from the induced current and the turning field."""
    bx, by = B * np.cos(omega * t), B * np.sin(omega * t)
    jz = sigma * omega * (x * bx + y * by)
    return x * jz * bx + y * jz * by


# force over one period at the rim, and torque of the section at one instant
t_samples = np.arange(400) / (400 * frequency)
rim_history = torque_density(R, 0.0, t_samples) / R
assert abs(np.mean(rim_history) / force_rim - 1) < 1e-10
nodes, weights = np.polynomial.legendre.leggauss(8)
radii = R * (nodes + 1) / 2
angles = 2 * np.pi * np.arange(32) / 32
rr, aa = np.meshgrid(radii, angles, indexing="ij")
for instant in (0.0, 0.0013, 0.0071):
    dens = torque_density(rr * np.cos(aa), rr * np.sin(aa), instant)
    total = np.sum(weights * R / 2 * radii * dens.mean(axis=1)) * 2 * np.pi
    assert abs(total / torque - 1) < 1e-10

# laminar swirl of a long column: formula against a grid solution
swirl_scale = sigma * omega * B**2 / (16 * rho * nu)
r_flow, flow_operator = radial_operator(200, -1)
drive = sigma * omega * B**2 * R * r_flow / 2
u_grid = spsolve(flow_operator, -drive * R**2 / (rho * nu))
u_formula = swirl_scale * R**3 * r_flow * (1 - r_flow**2)
# second-order grid error relative to the peak speed
assert np.max(np.abs(u_grid - u_formula)) < 1e-3 * np.max(u_formula)
u_peak = swirl_scale * R**3 * 2 / (3 * np.sqrt(3))
assert abs(np.max(u_grid) / u_peak - 1) < 1e-3
spin_axis = swirl_scale * R**2
taylor = sigma * omega * B**2 * R**4 / (2 * rho * nu**2)
alternating_speed = force_rim / (rho * 2 * omega)
buoyancy_per_kelvin = rho * constants.g * beta

print("INPUTS (germanium melt, rough property values)")
print(f"melt radius R = {R*1e3:.1f} mm")
print(f"melt length = {length*1e3:.1f} mm")
print(f"field magnitude B = {B*1e3:.2f} mT")
print(f"field frequency = {frequency:.1f} Hz")
print(f"conductivity sigma = {sigma:.2e} S/m")
print(f"density rho = {rho:.0f} kg/m^3")
print(f"kinematic viscosity nu = {nu:.2e} m^2/s")
print(f"thermal expansion beta = {beta:.1e} 1/K")
print("FORCE")
print(f"angular frequency omega = {omega:.2f} rad/s")
print(f"mean force at rim = {force_rim:.4f} N/m^3")
print(f"mean force at R/2 = {force_rim/2:.4f} N/m^3")
print(f"smallest rim force in a period = {abs(rim_history.min()):.4f} N/m^3")
print(f"largest rim force in a period = {rim_history.max():.4f} N/m^3")
print(f"torque per length = {torque*1e6:.4f} uN m/m")
print("SHIELDING")
print(f"skin depth = {skin_depth*1e3:.2f} mm")
print(f"shielding parameter S = {S:.5f} (no unit)")
print(f"force loss at axis = {(1-shielding_factor(1e-3, S))*100:.5f} %")
print(f"force loss at rim = {(1-shielding_factor(1.0, S))*100:.5f} %")
print(f"torque loss, 11 S^2/384 = {11*S**2/384*100:.5f} %")
for s_value in (0.5, 1.0, 2.0, 4.0):
    print(f"rim force factor at S = {s_value:.1f}: "
          f"{shielding_factor(1.0, s_value):.4f} (no unit)")
print("INSULATING ENDS")
print(f"first root j1 = {roots[0]:.4f} (no unit)")
print(f"end decay length R/j1 = {R/roots[0]*1e3:.3f} mm")
print(f"mid-height loss at axis = {(1-end_factor(1e-3, 0, half))*100:.3f} %")
print(f"mid-height loss at rim = {(1-end_factor(1.0, 0, half))*100:.3f} %")
print(f"axis loss at distance R from an end = "
      f"{(1-end_factor(1e-3, half-1, half))*100:.2f} %")
print(f"loss of total torque = {end_torque_loss(half)*100:.2f} %")
print("MELT MOTION (laminar long-column estimate)")
print(f"peak swirl speed = {u_peak*1e3:.3f} mm/s")
print(f"radius of peak speed = {R/np.sqrt(3)*1e3:.3f} mm")
print(f"melt rotation at axis = {spin_axis:.3f} rad/s")
print(f"force loss by melt rotation at axis = {spin_axis/omega*100:.3f} %")
print(f"magnetic Taylor number = {taylor:.3e} (no unit)")
print(f"Reynolds number u_peak R/nu = {u_peak*R/nu:.0f} (no unit)")
print("OTHER NEGLECTED EFFECTS")
print(f"speed scale of alternating force = {alternating_speed*1e6:.3f} um/s")
print(f"buoyancy force per kelvin = {buoyancy_per_kelvin:.3f} N/m^3/K")
print(f"temperature difference matching rim force = "
      f"{force_rim/buoyancy_per_kelvin:.3f} K")
print("done: every assertion held")
```

It prints:

```
INPUTS (germanium melt, rough property values)
melt radius R = 10.0 mm
melt length = 80.0 mm
field magnitude B = 1.00 mT
field frequency = 50.0 Hz
conductivity sigma = 1.50e+06 S/m
density rho = 5500 kg/m^3
kinematic viscosity nu = 1.30e-07 m^2/s
thermal expansion beta = 1.0e-04 1/K
FORCE
angular frequency omega = 314.16 rad/s
mean force at rim = 2.3562 N/m^3
mean force at R/2 = 1.1781 N/m^3
smallest rim force in a period = 0.0000 N/m^3
largest rim force in a period = 4.7124 N/m^3
torque per length = 3.7011 uN m/m
SHIELDING
skin depth = 58.12 mm
shielding parameter S = 0.05922 (no unit)
force loss at axis = 0.01096 %
force loss at rim = 0.00913 %
torque loss, 11 S^2/384 = 0.01005 %
rim force factor at S = 0.5: 0.9935 (no unit)
rim force factor at S = 1.0: 0.9747 (no unit)
rim force factor at S = 2.0: 0.9069 (no unit)
rim force factor at S = 4.0: 0.7177 (no unit)
INSULATING ENDS
first root j1 = 1.8412 (no unit)
end decay length R/j1 = 5.431 mm
mid-height loss at axis = 0.168 %
mid-height loss at rim = 0.106 %
axis loss at distance R from an end = 20.74 %
loss of total torque = 13.46 %
MELT MOTION (laminar long-column estimate)
peak swirl speed = 15.855 mm/s
radius of peak speed = 5.774 mm
melt rotation at axis = 4.119 rad/s
force loss by melt rotation at axis = 1.311 %
magnetic Taylor number = 2.535e+04 (no unit)
Reynolds number u_peak R/nu = 1220 (no unit)
OTHER NEGLECTED EFFECTS
speed scale of alternating force = 0.682 um/s
buoyancy force per kelvin = 5.394 N/m^3/K
temperature difference matching rim force = 0.437 K
done: every assertion held
```
